# Diamagnetic shifts of alkali p levels and principal-series lines: a program that tests the result

```python
# Result under test: the diamagnetic shift of an alkali np level is
#   (B^2/8) <sin^2> <r^2>,  <sin^2> = 2/5 (m=0) or 4/5 (m=+-1),
# with <r^2> close to (5/2) nstar^2 (nstar^2 - 1), so the shift grows as nstar^4.
# Atomic units inside: B field, r radius, nstar effective quantum number,
# E = -1/(2 nstar^2). Model alkali: V = -1/r + A exp(-alpha r)/r (Hellmann).
# The lowest valence levels are called 4s and 4p; m is the orbital one.
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.special import gammaln, lpmv
from scipy import constants as const

pc = const.physical_constants
HARTREE = pc['Hartree energy in eV'][0]
BOHR = const.value('Bohr radius') * 1e10
B_UNIT = pc['atomic unit of mag. flux density'][0]
HC = const.h * const.c / const.e * 1e10           # eV angstrom
A_CORE, ALPHA, B_TESLA = 3.0, 1.0, 2.5
B = B_TESLA / B_UNIT
COEF = B**2 / 8
LEVELS = [12, 16, 20, 24]

# --- field terms of the Hamiltonian, applied to an arbitrary function
x, y, z, b = sp.symbols('x y z b', real=True)
f = sp.Function('f')(x, y, z)
total = 0
for q, a in ((x, -b*y/2), (y, b*x/2), (z, sp.Integer(0))):
    once = -sp.I*sp.diff(f, q) + a*f
    total += (-sp.I*sp.diff(once, q) + a*once) / 2
lz = -sp.I*(x*sp.diff(f, y) - y*sp.diff(f, x))
split = -sum(sp.diff(f, q, 2) for q in (x, y, z))/2 + b*lz/2 \
    + b**2*(x**2 + y**2)*f/8
assert sp.simplify(sp.expand(total - split)) == 0

# --- angular integrals by quadrature
cth, wth = np.polynomial.legendre.leggauss(40)


def sin2(l1, l2, m):
    p1, p2 = lpmv(m, l1, cth), lpmv(m, l2, cth)
    norm = np.sqrt(np.sum(wth*p1*p1) * np.sum(wth*p2*p2))
    return np.sum(wth*p1*p2*(1 - cth**2)) / norm


ang0, ang1, angs = sin2(1, 1, 0), sin2(1, 1, 1), sin2(0, 0, 0)
assert np.allclose([ang0, ang1, angs], [2/5, 4/5, 2/3], atol=1e-12)

# --- radial states in a Coulomb-Sturmian basis, quadrature in sqrt(r)
ZETA, NBAS = 0.1, 100
node, weight = np.polynomial.legendre.leggauss(900)
t = 27.5 * (node + 1)
r = t**2
w = 27.5 * weight * 2 * t


def channel(l, strength):
    """Energies and radial functions u(r) for one l, lowest first."""
    s, a = 2*ZETA*r, 2*l + 1
    basis = np.zeros((NBAS, r.size))
    basis[0] = np.exp((l+1)*np.log(s) - s/2 - gammaln(a+1)/2)
    for k in range(NBAS - 1):
        new = (2*k + a + 1 - s) * basis[k]
        if k > 0:
            new = new - np.sqrt(k*(k + a)) * basis[k-1]
        basis[k+1] = new / np.sqrt((k+1)*(k+1+a))
    over = (basis*w) @ basis.T
    core = (basis*(w*strength*np.exp(-ALPHA*r)/r)) @ basis.T
    ham = np.diag(ZETA*(np.arange(NBAS)+l+1) - 1) - ZETA**2/2*over + core
    energy, vec = eigh(ham, over)
    return energy, vec.T @ basis


def mean(u, g):
    return np.sum(w*u*u*g)


ODD = [1, 3, 5, 7, 9, 11]
alkali = {l: channel(l, A_CORE) for l in [0] + ODD}
bare = {l: channel(l, 0.0) for l in ODD}

# --- hydrogen: radial average against the closed formula
for l, n in ((1, 10), (3, 12), (1, 20)):
    e, u = bare[l][0][n-l-1], bare[l][1][n-l-1]
    assert abs(e*2*n*n + 1) < 1e-7
    assert abs(mean(u, r**2)/(n*n*(5*n*n+1-3*l*(l+1))/2) - 1) < 1e-7

# --- alkali: relation with core terms, and the closed form without them
U = A_CORE*np.exp(-ALPHA*r)/r
dU = -A_CORE*np.exp(-ALPHA*r)*(ALPHA/r + 1/r**2)
nstar, rsq, closed, density = {}, {}, {}, {}
for n in LEVELS:
    e, u = alkali[1][0][n-4], alkali[1][1][n-4]
    ns = 1/np.sqrt(-2*e)
    c0 = mean(u, 2*U + r*dU)
    c1 = mean(u, 4*r*U + r**2*dU)
    c2 = mean(u, 6*r**2*U + r**3*dU)
    inv = 1/ns**2 + c0
    r1 = ns**2/2*(3 - 2*inv - c1)
    r2 = ns**2/3*(5*r1 + 1.5 - 4 - c2)
    nstar[n], rsq[n] = ns, mean(u, r**2)
    closed[n] = 2.5*ns**2*(ns**2 - 1)
    density[n] = mean(u, U)*ns**3
    assert abs(inv/mean(u, 1/r) - 1) < 1e-4
    assert abs(r1/mean(u, r) - 1) < 1e-5
    assert abs(r2/rsq[n] - 1) < 1e-5
    assert abs(closed[n]/rsq[n] - 1) < 2e-3
assert abs(density[12]/density[24] - 1) < 0.05
slope = np.log(rsq[24]/rsq[12]) / np.log(nstar[24]/nstar[12])
slope_n = np.log(rsq[24]/rsq[12]) / np.log(24/12)
assert abs(slope - 4) < 0.05


# --- diagonalization with the diamagnetic term, all radial states kept
def field_matrix(m):
    e0 = np.concatenate([alkali[l][0] for l in ODD])
    v = np.zeros((e0.size, e0.size))
    for i, l1 in enumerate(ODD):
        for j in range(i, min(i+2, len(ODD))):
            block = (alkali[l1][1]*(w*r**2)) @ alkali[ODD[j]][1].T
            block = block * COEF * sin2(l1, ODD[j], m)
            si = slice(i*NBAS, (i+1)*NBAS)
            sj = slice(j*NBAS, (j+1)*NBAS)
            v[si, sj] = block
            v[sj, si] = block.T
    return e0, v


full = {}
for m in (0, 1):
    e0, v = field_matrix(m)
    ev, vec = np.linalg.eigh(np.diag(e0) + v)
    for n in LEVELS:
        k = np.argmax(np.abs(vec[n-4]))
        full[n, m] = ev[k] - e0[n-4]
    if m == 0:
        i = 20 - 4
        others = np.arange(NBAS) != i
        from_p = np.sum(v[i, :NBAS][others]**2/(e0[i]-e0[:NBAS][others]))
        fs = slice(NBAS, 2*NBAS)
        from_f = np.sum(v[i, fs]**2/(e0[i] - e0[fs]))
first = {(n, m): COEF*(ang0, ang1)[m]*rsq[n] for n in LEVELS for m in (0, 1)}
dev = {key: full[key]/first[key] - 1 for key in first}
for m in (0, 1):
    assert abs(dev[12, m]) < 0.005 and abs(dev[16, m]) < 0.02
    assert abs(dev[20, m]) < 0.05
assert abs(dev[24, 0]) > 5*abs(dev[12, 0])
assert abs(full[12, 1]/full[12, 0] - 2) < 0.02
second = (from_p + from_f)/first[20, 0]
assert abs(second/dev[20, 0] - 1) < 0.2
assert abs(from_f) > abs(from_p)

# --- hydrogen manifold n=10, m=0: p is not a good label
odd10 = [1, 3, 5, 7, 9]
man = np.array([[sin2(a, c, 0)*np.sum(w*r**2*bare[a][1][9-a]*bare[c][1][9-c])
                 for c in odd10] for a in odd10])
p_weight = np.max(np.linalg.eigh(man)[1][0]**2)
assert p_weight < 0.8

# --- p shell with spin-orbit coupling: angular averages in both limits
Lz, Lp = np.diag([1., 0., -1.]), np.sqrt(2)*np.diag([1., 1.], 1)
Sz, Sp = np.diag([.5, -.5]), np.array([[0., 1.], [0., 0.]])
LS = np.kron(Lz, Sz) + (np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp))/2
zeeman = np.kron(Lz, np.eye(2)) + 2*np.kron(np.eye(3), Sz)
S2 = np.kron(np.diag([ang1, ang0, ang1]), np.eye(2))


def averages(ratio):
    vec = np.linalg.eigh(LS + ratio*zeeman)[1]
    return np.sort(np.diag(vec.T @ S2 @ vec))


weak, strong = averages(1e-3), averages(1e3)
assert np.allclose(weak, [8/15, 8/15, 2/3, 2/3, 4/5, 4/5], atol=0.01)
assert np.allclose(strong, [.4, .4, .8, .8, .8, .8], atol=0.01)

# --- lines from the ground level
eg, ug = alkali[0][0][0], alkali[0][1][0]
ground = COEF*angs*mean(ug, r**2)
print(f"core strength A = {A_CORE:.1f}, alpha = {ALPHA:.1f} (atomic units)")
print(f"field B = {B_TESLA:.2f} T = {B:.4e} atomic units")
print(f"coefficient B^2/8 = {COEF*HARTREE/BOHR**2:.4e} eV/angstrom^2")
print(f"B^2/8 as prefactor of nstar^4 = {COEF*HARTREE:.4e} eV")
print(f"linear Zeeman shift for m=1: {B/2*HARTREE:.4e} eV")
print(f"<sin^2>: m=0 {ang0:.4f}, m=+-1 {ang1:.4f}, s state {angs:.4f}")
print(f"4s energy {eg*HARTREE:.4f} eV, <r^2> {mean(ug, r**2)*BOHR**2:.3f}"
      " angstrom^2")
print(f"4s diamagnetic shift {ground*HARTREE:.3e} eV")
for n in LEVELS:
    print(f"n={n}: nstar {nstar[n]:.4f}, quantum defect {n-nstar[n]:.4f}, "
          f"<r^2> {rsq[n]*BOHR**2:.5e} angstrom^2")
    print(f"  closed-form <r^2> {closed[n]*BOHR**2:.5e} angstrom^2, "
          f"relative error {closed[n]/rsq[n]-1:.1e}")
    print(f"  first-order shift m=0 {first[n,0]*HARTREE:.4e} eV, "
          f"m=+-1 {first[n,1]*HARTREE:.4e} eV")
    print(f"  diagonalized shift m=0 {full[n,0]*HARTREE:.4e} eV, "
          f"m=+-1 {full[n,1]*HARTREE:.4e} eV")
    print(f"  excess over first order m=0 {100*dev[n,0]:.3f} %, m=+-1 "
          f"{100*dev[n,1]:.3f} %, ratio {full[n,1]/full[n,0]:.4f}")
    photon = (alkali[1][0][n-4] - eg)*HARTREE
    lam = HC/photon
    dpi, dsig = [(first[n, m]-ground)*HARTREE for m in (0, 1)]
    print(f"  line: photon {photon:.5f} eV, wavelength {lam:.3f} angstrom")
    print(f"  first-order line shift pi {-lam*dpi/(photon+dpi):.5f}, "
          f"sigma mean {-lam*dsig/(photon+dsig):.5f} angstrom")
    print(f"  ratio of line shifts in energy {dsig/dpi:.5f}")
print(f"power of nstar in <r^2>, n=12 to 24: {slope:.4f}")
print(f"power of n in <r^2>, n=12 to 24: {slope_n:.4f}")
print(f"core energy <U> nstar^3: n=12 {density[12]*HARTREE:.4f} eV, "
      f"n=24 {density[24]*HARTREE:.4f} eV")
print(f"n=20, m=0 second order / first order: from f "
      f"{100*from_f/first[20,0]:.3f} %, from p {100*from_p/first[20,0]:.3f} %")
print(f"hydrogen n=10, m=0: largest p weight in a state {p_weight:.3f}")
print("p shell <sin^2>, weak field:", np.round(weak, 3))
print("p shell <sin^2>, strong field:", np.round(strong, 3))
print("all assertions hold")
```

Output:

```
core strength A = 3.0, alpha = 1.0 (atomic units)
field B = 2.50 T = 1.0636e-05 atomic units
coefficient B^2/8 = 1.3741e-09 eV/angstrom^2
B^2/8 as prefactor of nstar^4 = 3.8478e-10 eV
linear Zeeman shift for m=1: 1.4471e-04 eV
<sin^2>: m=0 0.4000, m=+-1 0.8000, s state 0.6667
4s energy -4.4456 eV, <r^2> 6.696 angstrom^2
4s diamagnetic shift 6.134e-09 eV
n=12: nstar 10.2295, quantum defect 1.7705, <r^2> 7.59334e+03 angstrom^2
  closed-form <r^2> 7.59257e+03 angstrom^2, relative error -1.0e-04
  first-order shift m=0 4.1735e-06 eV, m=+-1 8.3471e-06 eV
  diagonalized shift m=0 4.1740e-06 eV, m=+-1 8.3471e-06 eV
  excess over first order m=0 0.011 %, m=+-1 -0.000 %, ratio 1.9998
  line: photon 4.31557 eV, wavelength 2872.951 angstrom
  first-order line shift pi -0.00277, sigma mean -0.00555 angstrom
  ratio of line shifts in energy 2.00147
n=16: nstar 14.2297, quantum defect 1.7703, <r^2> 2.85625e+04 angstrom^2
  closed-form <r^2> 2.85615e+04 angstrom^2, relative error -3.7e-05
  first-order shift m=0 1.5699e-05 eV, m=+-1 3.1398e-05 eV
  diagonalized shift m=0 1.5724e-05 eV, m=+-1 3.1405e-05 eV
  excess over first order m=0 0.158 %, m=+-1 0.024 %, ratio 1.9973
  line: photon 4.37840 eV, wavelength 2831.726 angstrom
  first-order line shift pi -0.01015, sigma mean -0.02030 angstrom
  ratio of line shifts in energy 2.00039
n=20: nstar 18.2298, quantum defect 1.7702, <r^2> 7.70856e+04 angstrom^2
  closed-form <r^2> 7.70843e+04 angstrom^2, relative error -1.8e-05
  first-order shift m=0 4.2369e-05 eV, m=+-1 8.4737e-05 eV
  diagonalized shift m=0 4.2809e-05 eV, m=+-1 8.4913e-05 eV
  excess over first order m=0 1.040 %, m=+-1 0.207 %, ratio 1.9835
  line: photon 4.40465 eV, wavelength 2814.848 angstrom
  first-order line shift pi -0.02707, sigma mean -0.05415 angstrom
  ratio of line shifts in energy 2.00014
n=24: nstar 22.2299, quantum defect 1.7701, <r^2> 1.70615e+05 angstrom^2
  closed-form <r^2> 1.70613e+05 angstrom^2, relative error -9.8e-06
  first-order shift m=0 9.3775e-05 eV, m=+-1 1.8755e-04 eV
  diagonalized shift m=0 9.8090e-05 eV, m=+-1 1.8923e-04 eV
  excess over first order m=0 4.601 %, m=+-1 0.893 %, ratio 1.9291
  line: photon 4.41806 eV, wavelength 2806.305 angstrom
  first-order line shift pi -0.05956, sigma mean -0.11912 angstrom
  ratio of line shifts in energy 2.00007
power of nstar in <r^2>, n=12 to 24: 4.0096
power of n in <r^2>, n=12 to 24: 4.4899
core energy <U> nstar^3: n=12 3.9487 eV, n=24 3.9627 eV
n=20, m=0 second order / first order: from f 1.111 %, from p -0.075 %
hydrogen n=10, m=0: largest p weight in a state 0.253
p shell <sin^2>, weak field: [0.533 0.533 0.667 0.667 0.8   0.8  ]
p shell <sin^2>, strong field: [0.4 0.4 0.8 0.8 0.8 0.8]
all assertions hold
```
